Band bending at the back of a thin depleted silicon film

**Problem**

An n-type silicon film of thickness d = 50 nm contains N = 1×10¹⁷ cm⁻³ uniformly distributed, ionized donors. A metal or silicide contact covers its front face, x = 0, and bends the bands upward there by 0.6 V. The electric field is zero at the back face, x = d. The film and the contact are in equilibrium at 300 K. How much bending remains at the back?

The answer depends on what bending is measured from. Let U(x) be the energy of the conduction-band edge at x, minus the energy it would have in neutral silicon of the same doping and the same Fermi level. Then U = 0 where the electron density equals N, and the contact fixes U(0) = U₀ = 0.6 eV. A bending of 1 V corresponds to U = 1 eV. The 0.6 V is therefore not the potential drop across the film. The reference exists even if no part of the film is neutral, because the contact sets the Fermi level.

Gaussian units are used, with e > 0 the elementary charge, so that e² = 1.43996 eV nm. The relative permittivity of silicon is κ = 11.7.

**First estimate by scaling**

If the donors are uncompensated, the film holds a positive charge eNd per unit area. No field leaves through the back, so all the field lines of this charge end on the contact. The force on an electron at the contact then has magnitude

F = 4πe²Nd/κ = gd, with g = 4πe²N/κ.

Since N = 1×10⁻⁴ nm⁻³,

g = 4π × 1.43996 × 10⁻⁴ / 11.7 = 1.5466×10⁻⁴ eV/nm².

Force times thickness gives the scale of the energy drop:

gd² = 1.5466×10⁻⁴ × 2500 ≈ 0.39 eV.

The estimate for the back is thus 0.6 − 0.39 ≈ 0.21 eV. It errs on the low side, because the force is largest at the contact and the true drop must be smaller than gd².

The estimate also supports its own premise. With kT = 0.02585 eV, a bending of 0.21 eV is about 8 kT, which reduces the electron density to about 3×10⁻⁴ of N. The film should be depleted right through.

**Solution**

Let φ be the electrostatic potential, n the electron density and p the hole density. Poisson's equation is

φ″ = −4πe(N − n + p)/κ.

An electron has charge −e, so U = −eφ + constant. Multiplying by −e gives

U″ = (4πe²/κ)(N − n + p).

In equilibrium, with Boltzmann statistics,

n = N exp(−U/kT), p = p₀ exp(U/kT),

where p₀ is the very small hole density of the neutral material. In the depletion approximation n and p are dropped, which leaves

U″ = g.

Integrate from x to d, using U′(d) = 0:

U′(d) − U′(x) = g(d − x), so U′(x) = −g(d − x).

The edge falls away from the contact, as it should. A second integration from x to d gives

U(d) − U(x) = −g ∫ₓᵈ (d − s) ds = −g(d − x)²/2,

U(x) = U(d) + g(d − x)²/2.

Setting x = 0 and U(0) = U₀,

U(d) = U₀ − gd²/2 = U₀ − 2πe²Nd²/κ.

For the given film,

gd²/2 = 1.5466×10⁻⁴ × 2500 / 2 = 0.1933 eV,

U(d) = 0.6000 − 0.1933 = 0.4067 eV.

About 0.41 V of bending remains at the back, and only 0.19 V drops across the film.

**Comparison of the two**

The scaling estimate used the contact force over the whole thickness. The force in fact falls linearly to zero, so its average is gd/2 and the true drop is half the estimate. The estimated drop is too large by a factor of 2, and the estimated back bending, 0.21 eV, is about half the solved one. Scaling gives the dependence on N and d² correctly. The factor ½ matters here because the drop is comparable with U₀.

**The neglected carriers**

Their effect can be found without solving the nonlinear equation. Keep the full charge and integrate from the back:

U′(x) = −(4πe²/κ) ∫ₓᵈ (N − n + p) ds.

Integrate once more over the film and exchange the order of integration. A charge at depth s contributes for every x between 0 and s, hence with weight s:

U(d) = U₀ − (4πe²/κ) ∫₀ᵈ s(N − n + p) ds.

The donor term is the result above. Electrons raise U(d), because they cancel donor charge, and holes lower it. On the parabola, the electron density is greatest at the back, 1.5×10¹⁰ cm⁻³, and the hole density is greatest at the contact, 1.3×10¹³ cm⁻³. Both are far below N. These are classical densities: against a hard oxide wall the quantum electron density vanishes at the back face and peaks about 5 nm inside, at 1.3×10¹⁰ cm⁻³, or nearer 6 nm inside, at 1.2×10¹⁰ cm⁻³, once the oxide's repulsive image (treated below) is included. Putting these carrier profiles into the integral shifts U(d) by −0.297 μeV. A numerical solution of the full equation gives the same shift to the digits shown. These digits hold for an intrinsic density nᵢ = 1.056×10¹⁰ cm⁻³, that is p₀ = nᵢ²/N ≈ 1.1×10³ cm⁻³. The hole term scales as nᵢ², so nᵢ = 9.65×10⁹ cm⁻³ gives −0.25 μeV and 1.45×10¹⁰ cm⁻³ gives −0.57 μeV. For silicon only the order of magnitude, a few tenths of a μeV, is meaningful. The negative sign means that the holes outweigh the electrons in this integral.

**When the film is too thick**

The parabola reaches zero at the back when gW²/2 = U₀, that is, at

W = √(2U₀/g) = √(2 × 0.6 / 1.5466×10⁻⁴) = 88.1 nm.

For d < W the donors run out before the bending does. For d > W the formula would give a negative U(d), which is wrong: electrons enter and neutralize the donors. The full equation, with U₀ held at 0.6 eV, gives:

- d = 75 nm: 0.1653 eV, against 0.1650 eV from the formula.
- d = 88.1 nm: 0.042 eV, against zero.
- d = 150 nm: 0.0002 eV, against −1.14 eV.

At d = W the remaining bending is about 1.6 kT. The electrons near the back cancel part of the donor charge, and by the integral above this raises U(d). In a much thicker film U is small far from the contact, where 1 − exp(−U/kT) ≈ U/kT and

U″ ≈ gU/kT.

The bending then decays over the length √(kT/g) ≈ 13 nm. The depletion formula thus requires U(d) to be many kT, a slightly stronger condition than d < W. It also requires the hole density at the contact to stay small. For d = 50 nm the full equation gives 0.652 eV against 0.657 eV from the formula at U₀ = 0.85 eV, where p(0) ≈ 2N, and 0.687 eV against 0.707 eV at U₀ = 0.90 eV. In the opposite limit, d → 0, the film holds no charge and U(d) → U₀. This concerns the classical band edge only: in a 5 nm film between hard walls, confinement already raises the lowest level by 16 meV for a mass of 0.92 m and by 79 meV for 0.19 m.

**When the back field is not zero**

Zero field holds by symmetry at the middle of a 100 nm film with identical contacts on both faces. At a real back interface it is an assumption. Let U′(d) = a instead. The same two integrations give

U′(x) = a − g(d − x),

U(d) = U₀ − gd²/2 + ad.

Suppose first that a positive sheet charge of σ elementary charges per unit area lies at the back, with no field beyond it. Gauss's law gives 0 − κa = 4πe²σ, so a = −4πe²σ/κ and

U(d) = U₀ − gd²/2 − 4πe²σd/κ.

For σ = 1×10¹¹ cm⁻² the last term is 0.077 eV, and the back bending falls to 0.33 eV. This formula too needs U(d) to be many kT: the full equation gives 0.028 eV against 0.020 eV at σ = 5×10¹¹ cm⁻², and −0.08 eV against −0.37 eV at 1×10¹² cm⁻², where electrons accumulate at the back. These are classical values. With the electrons quantized against a hard back wall they become 0.025 eV and about −0.10 eV.

Suppose next that there is no sheet charge, but that an oxide of thickness t = 145 nm and permittivity κₒₓ = 3.9 separates the film from a substrate held at U = 0. In the oxide, U stands for the electrostatic energy −eφ with the same zero, not for the oxide's band edge. Its slope there is −U(d)/t, and continuity of κU′ gives a = −κₒₓU(d)/(κt). Hence

U(d) = (U₀ − gd²/2) / (1 + κₒₓd/(κt)) = 0.4067/1.115 = 0.365 eV.

**Donors are discrete**

The mean donor spacing, N^(−1/3) = 21.5 nm, is not small compared with the film. Let G be the magnitude of the change in U at a point of the back face caused by one donor. For independently placed donors the variance of U there is N∫G² d³r.

Take a Fourier transform along the film, with wavenumber k. By reciprocity, G can be found by placing the source at the back point. Then G″ = k²G inside the film, G = 0 at the metal, and G′(d) = 4πe²/κ if no field enters the back insulator. The solution is

G(k,x) = (4πe²/κ) sinh(kx)/[k cosh(kd)].

The lateral integral of G² equals ∫ G(k,x)² k dk/(2π). The depth integral is

∫₀ᵈ sinh²(kx) dx = sinh(2kd)/(4k) − d/2.

With s = kd and sinh 2s = 2 sinh s cosh s,

variance = (g²d/2πN) J,

J = ∫₀^∞ [tanh s/(2s) − 1/(2cosh²s)] ds/s.

The integrand is −½ times the derivative of (tanh s)/s, which falls from 1 to 0. So J = ½ and

rms variation = g√(d/(4πN)) = 31 meV.

A separate real-space sum over image charges also gives 31 meV. In this linear model the mean stays at 0.407 eV, but the local value varies by some 8% of it. Since this variation exceeds kT, the laterally averaged carrier densities differ from those on the parabola. The classical electron density at the back roughly doubles, to about 3×10¹⁰ cm⁻³ if each donor's potential is smoothed within 2 nm, and the carrier shift of −0.30 μeV becomes about −0.32 μeV. The figure depends on the back boundary. If the fluctuating field enters an oxide behind the film, the rms is 24 meV. At the mid-plane of the symmetric 100 nm film it is smaller than 31 meV by √2, namely 22 meV.

**The result beside a real film**

The numbers resemble a silicon-on-insulator film with a high-barrier silicide contact. With a conduction-band density of states of roughly 2.8×10¹⁹ cm⁻³, the neutral band edge lies 0.146 eV above the Fermi level, so U₀ = 0.6 eV means a barrier of 0.75 eV. That is in the rough range of such contacts on n-type silicon. The zero back field is the assumption most open to doubt: the two cases above move the answer from 0.41 to 0.33 and 0.365 eV. The correction can have either sign. A p-type substrate with 10¹⁵ cm⁻³ acceptors, in equilibrium with the contact, has U ≈ 0.71 eV in its bulk. Under the same oxide and with no oxide charge it raises the back bending to about 0.43 eV. Thickness matters too. At fixed U₀ and N, films of 45 and 55 nm give 0.44 and 0.37 eV.

Temperature acts through the reference level. If the barrier and the gap are held fixed, the neutral band edge at 400 K lies 0.209 eV above the Fermi level. This reduces U₀ to 0.537 eV and the back bending to 0.343 eV, while the drop across the film stays close to 0.193 eV. The real gap shrinks by about 0.03 eV over this range, and if the barrier followed it fully the back bending would be about 0.32 eV.

Other effects bear mainly on current and change this equilibrium profile only slightly. The image attraction to the metal, treated below, lowers the energy of an electron at x = d by about 0.6 meV if silicon continues behind that plane, and by 0.85 meV at the mid-plane of the symmetric 100 nm film. An oxide at the back adds a repulsive image that reverses the sign near the back face: with the 145 nm oxide above, the electron's energy is raised by about 14 meV at 1 nm from the face and 2 meV at 5 nm. The attraction to the metal also draws holes to the contact: held constant inside a cutoff of 0.3 to 1 nm, it turns the carrier shift of −0.3 μeV into −0.4 to −0.5 μeV, and the 0.687 eV at U₀ = 0.90 eV into about 0.68 eV. The peak field is 0.077 MV/cm, but the whole drop of 0.19 eV is well below the gap of about 1.12 eV, so without applied bias an electron cannot gain enough energy from it for impact ionization. The image energy −e²/(4κx), added to −Fx, has its maximum at x = √(e²/(4κF)) and lowers the barrier top by √(e²F/κ) = 31 meV.

If the image energy is left out, the tunnelling path one kT below the top of the parabola is 3.5 nm long. The semiclassical transmission there is exp(−S), with S = 2∫√(2m*(U − E)) dx/ħ. S is 1.65 for an effective mass of 0.19 m and 3.6 for 0.92 m, the two rough principal masses of silicon. This estimate leaves out reflection at the metal, which lowers the transmission by a factor of about 1.5 to 6 when the metal's band bottom lies 3 to 10 eV down, depending on the masses in the silicon and in the metal. Tunnelling near the top of this bare parabola would still not be negligible for current: in a one-dimensional model it carries about a quarter to a half of the total thermal flux, tunnelling and over-barrier parts together. With the image energy included, the barrier top lies about 31 meV below that of the parabola, which is more than kT, so an electron at this energy lies about 5 meV above the top and is classically allowed to cross. This margin refers to the smeared donor charge. With randomly placed donors the local lowering mostly lies between about 27 and 34 meV, and over some 6% of the contact area the top lies above this energy. So close to the top it is still partly reflected: in a one-dimensional model with the metal's band bottom 1 to 10 eV below the top, its quantum transmission lies between about 0.07 and 0.5, depending on the masses and on how the metal side is modelled. Neither effect alters the common Fermi level on which the 0.41 V rests.

The silicon parameters used here (permittivity, gap, band densities and masses) are rough typical values. Taking κ = 11.9 instead of 11.7 moves the back bending from 0.407 to 0.410 eV, so only two digits of it apply to real silicon.

Computed values

```
film thickness d = 50 nm
donor density N = 1.0e+17 cm^-3
contact bending U0 = 0.60 eV
relative permittivity: Si 11.7, oxide 3.9
silicon gap (rough) = 1.12 eV
band densities Nc, Nv (rough) = 2.8e+19, 2.6e+19 cm^-3
e^2 = 1.43996 eV nm
temperature = 300 K, kT = 0.02585 eV
curvature g = 1.5466e-04 eV/nm^2
depletion width W = 88.09 nm
drop across film = 0.1933 eV
back bending, formula = 0.4067 eV
back bending, full equation = 0.4067 eV
carrier shift, full equation = -0.297 micro-eV
carrier shift, first order = -0.297 micro-eV
electrons at back = 1.47e+10 cm^-3
holes at contact = 1.34e+13 cm^-3
peak field = 0.0773 MV/cm
thickness (nm), parabola (eV), full equation (eV):
    25.0    0.5517    0.5517
    50.0    0.4067    0.4067
    75.0    0.1650    0.1653
    88.1    0.0000    0.0418
   100.0   -0.1733    0.0131
   150.0   -1.1399    0.0002
back sheet charge = 1.0e+11 cm^-2
  lowers back bending by 0.0773 eV
  back bending, full equation = 0.3293 eV
buried oxide thickness = 145 nm
  back bending with substrate at U=0: 0.3648 eV
mean donor spacing N^(-1/3) = 21.5 nm
random-donor integral J = 0.5000
random-donor rms at back = 30.9 meV
  from image charges = 30.8 meV
back bending for d = 45 nm: 0.4434 eV
back bending for d = 55 nm: 0.3661 eV
neutral band edge above Fermi level, 300 K = 0.1457 eV
neutral band edge above Fermi level, 400 K = 0.2091 eV
contact barrier = 0.7457 eV
contact bending at 400 K = 0.5366 eV
back bending at 400 K, full equation = 0.3432 eV
degeneracy ratio N/Nc = 0.0036
image lowering, formula = 30.9 meV
image lowering, direct maximum = 30.5 meV
tunnel path one kT below top = 3.46 nm
tunnel exponent, mass 0.19 m = 1.65
tunnel exponent, mass 0.92 m = 3.62
```
